# Bruggeman Permittivity of an Equal Two-Phase Mixture in a Memory Capacitor

## Problem

A dielectric consists of small grains of two isotropic phases with relative permittivities $\varepsilon_1=20$ and $\varepsilon_2=40$, in volume fractions $f_1=f_2=1/2$. The grains are equiaxed and randomly arranged in three dimensions. Both phases respond linearly, without loss, to a static field.

1. Find the field inside a sphere of permittivity $\varepsilon_i$ in a host of permittivity $\varepsilon$. Use it to derive the Bruggeman formula
$$\sum_i f_i\,\frac{\varepsilon_i-\varepsilon}{\varepsilon_i+2\varepsilon}=0 .$$
2. Solve it for the given mixture, and show that only one root is acceptable.
3. Determine how strongly the answer depends on the arrangement of the grains.
4. A planar DRAM capacitor has a 6.0 nm film of this mixture and holds 0.50 V at 358 K. Find its capacitance per area, equivalent oxide thickness, stored charge and fields, and estimate the main effects left out.

All permittivities below are relative; $\varepsilon_0$ is the vacuum permittivity.

## Solution

### 1. From one sphere to the mixture

Let the sphere have radius $a$, and let the field far away be $E_0$ along $z$. The potential obeys Laplace's equation in each region. With the angular dependence $\cos\theta$ set by the far field, its radial solutions are $r$ and $r^{-2}$. The second is singular at the centre, so it appears only outside:
$$\phi_{\rm in}=-E_i\,r\cos\theta,\qquad \phi_{\rm out}=\left(-E_0r+\frac{p}{r^2}\right)\cos\theta .$$

Continuity of the potential at $r=a$ gives $E_i=E_0-p/a^3$. Continuity of the normal displacement, proportional to $-\varepsilon\,\partial\phi/\partial r$, gives
$$\varepsilon_iE_i=\varepsilon\left(E_0+\frac{2p}{a^3}\right).$$
Substituting $p/a^3=E_0-E_i$ yields $\varepsilon_iE_i=\varepsilon(3E_0-2E_i)$, and therefore
$$E_i=\frac{3\varepsilon}{\varepsilon_i+2\varepsilon}\,E_0,\qquad \frac{p}{a^3}=\frac{\varepsilon_i-\varepsilon}{\varepsilon_i+2\varepsilon}\,E_0 .$$
The field is weaker than $E_0$ in a sphere more polarizable than its host, and stronger in a less polarizable one.

Bruggeman's approximation replaces the surroundings of every grain by a uniform medium with the unknown permittivity of the mixture. It treats the two phases alike: neither is the matrix. The volume average of the grain fields must equal the applied field, $\sum_if_iE_i=E_0$, or
$$\sum_i f_i\left(1-\frac{3\varepsilon}{\varepsilon_i+2\varepsilon}\right)=0 .$$
The bracket equals $(\varepsilon_i-\varepsilon)/(\varepsilon_i+2\varepsilon)$, which gives the stated formula. By the expression for $p$, it also says that the dipoles of the grains average to zero.

The displacement is consistent with this choice, because
$$\sum_i f_i(\varepsilon_i-\varepsilon)E_i=3\varepsilon E_0\sum_i f_i\frac{\varepsilon_i-\varepsilon}{\varepsilon_i+2\varepsilon}=0 .$$
Thus $\sum_if_i\varepsilon_iE_i=\varepsilon E_0$, as the definition of an effective permittivity requires.

### 2. The root

Multiplying by both denominators gives
$$f_1(\varepsilon_1-\varepsilon)(\varepsilon_2+2\varepsilon)+f_2(\varepsilon_2-\varepsilon)(\varepsilon_1+2\varepsilon)=0 .$$
The two products are
$$\varepsilon_1\varepsilon_2+(2\varepsilon_1-\varepsilon_2)\varepsilon-2\varepsilon^2,\qquad \varepsilon_1\varepsilon_2+(2\varepsilon_2-\varepsilon_1)\varepsilon-2\varepsilon^2 .$$
Since $f_1+f_2=1$, the coefficient of $\varepsilon_1\varepsilon$ is $2f_1-f_2=3f_1-1$, and similarly for $\varepsilon_2\varepsilon$. Hence
$$2\varepsilon^2-b\varepsilon-\varepsilon_1\varepsilon_2=0,\qquad b=(3f_1-1)\varepsilon_1+(3f_2-1)\varepsilon_2,$$
$$\varepsilon=\frac{b+\sqrt{b^2+8\varepsilon_1\varepsilon_2}}{4}.$$

For equal volumes $b=(20+40)/2=30$. The quadratic is $2\varepsilon^2-30\varepsilon-800=0$, or $\varepsilon^2-15\varepsilon-400=0$, with roots
$$\varepsilon=\frac{15\pm\sqrt{225+1600}}{2}=\frac{15\pm42.72}{2}=28.86\ \text{or}\ -13.86 .$$
A mixture of passive dielectrics has a positive static permittivity, so
$$\boxed{\varepsilon=\frac{15+\sqrt{1825}}{2}\approx28.9}$$

There is no second positive root for other fractions either. The product of the roots, $-\varepsilon_1\varepsilon_2/2$, is negative, so one root is positive and the other negative.

### 3. Dependence on the arrangement

**Weak contrast.** Write $\varepsilon_{1,2}=m\mp\delta$, with $m=30$ and $\delta=10$. At equal volumes $b=m$ and $\varepsilon_1\varepsilon_2=m^2-\delta^2$, so
$$\varepsilon=\frac{m+\sqrt{9m^2-8\delta^2}}{4}.$$
Set $x=8\delta^2/(9m^2)$ and use $\sqrt{1-x}=1-x/2-x^2/8-\dots$:
$$\varepsilon=m-\frac{3mx}{8}-\frac{3mx^2}{32}-\dots
=m-\frac{\delta^2}{3m}-\frac{2\delta^4}{27m^3}-\dots$$
The first two terms give $30-100/90=28.889$. The next is $-0.027$.

The second-order term does not rely on spheres. Let the local permittivity be $m+\eta(\mathbf r)$, where $\eta=\pm\delta$ has zero mean. To first order in $\eta$, the condition $\nabla\cdot\mathbf D=0$ for a Fourier component $\mathbf k\neq0$ reads $m\,\mathbf k\cdot\mathbf E_{\mathbf k}+\eta_{\mathbf k}\,\mathbf k\cdot\mathbf E_0=0$. A static field is curl-free, so $\mathbf E_{\mathbf k}$ is parallel to $\mathbf k$:
$$\mathbf E_{\mathbf k}=-\frac{\eta_{\mathbf k}}{m}\,\frac{\mathbf k(\mathbf k\cdot\mathbf E_0)}{k^2}.$$
The mean displacement along $z$, divided by $\varepsilon_0E_0$, is then
$$\varepsilon=m-\frac1m\sum_{\mathbf k\neq0}|\eta_{\mathbf k}|^2\frac{k_z^2}{k^2}=m-\frac{\delta^2}{3m}.$$
Isotropy supplies the average $k_z^2/k^2=1/3$, and $\sum|\eta_{\mathbf k}|^2=\langle\eta^2\rangle=\delta^2$. Every statistically isotropic mixture at equal volumes shares this term.

If exchanging the phases also leaves the statistics unchanged, $\varepsilon$ is even in $\delta$ and the third-order term vanishes. The arrangement then enters first at fourth order, which is small here.

A direct field calculation illustrates this. A periodic cell of $9\times9\times9$ cubic grains, randomly assigned to the two phases, was solved by Fourier iteration with five voxels along each grain edge. The average over three field directions, and over the arrangement and its phase-exchanged copy, is 28.86. No effective medium was assumed.

**One phase as a coating.** Equal volumes alone do not fix the answer. Let every grain be a core $\varepsilon_c$ inside a shell $\varepsilon_s$, the core filling a fraction $f$ of the coated sphere. With $\beta=(\varepsilon_c-\varepsilon_s)/(\varepsilon_c+2\varepsilon_s)$, the sphere solution gives a potential proportional to $1-f\beta$ at the outer surface and a normal displacement proportional to $\varepsilon_s(1+2f\beta)$. An outside medium remains undisturbed if its permittivity is their ratio:
$$\varepsilon=\varepsilon_s\frac{1+2f\beta}{1-f\beta}.$$
Filling space with such spheres of many sizes produces a mixture with this permittivity. For $f=1/2$, a core of 40 in a shell of 20 has $\beta=1/4$ and gives 28.57. The reverse has $\beta=-1/5$ and gives 29.09. A connected high-permittivity shell therefore helps, but by only 0.8% relative to Bruggeman's value; a low-permittivity shell lowers the result by 1.0%.

**Strong contrast.** This insensitivity does not extend to very different phases. Let $\varepsilon_1\to0$ at fixed $\varepsilon_2$. Then $b\to(3f_2-1)\varepsilon_2$ and
$$\varepsilon\to\frac{b+|b|}{4}=\begin{cases}(3f_2-1)\varepsilon_2/2,&f_2>1/3,\\0,&f_2\le1/3.\end{cases}$$
In this model phase 2 forms a connected path only above one third. Such a threshold depends on the real connectivity of the grains, which the formula does not know.

### 4. The capacitor

The capacitance per area is
$$\frac CA=\frac{\varepsilon_0\varepsilon}{d}=\frac{(8.854\times10^{-12}\ \mathrm{F/m})(28.86)}{6.0\times10^{-9}\ \mathrm m}=4.26\ \mathrm{\mu F/cm^2}.$$
A silicon dioxide film of permittivity 3.9 would need a thickness $3.9\times6.0/28.86=0.81$ nm to match it. At 0.50 V the stored charge is $4.26\times0.50=2.13\ \mathrm{\mu C/cm^2}$.

The mean field is $0.50\ \mathrm V/6.0\ \mathrm{nm}=0.83$ MV/cm. The sphere formula multiplies it by
$$\frac{3(28.86)}{20+2(28.86)}=1.114,\qquad \frac{3(28.86)}{40+2(28.86)}=0.886,$$
giving an average of 0.93 MV/cm over the low-permittivity phase and 0.74 MV/cm over the other. For an assumed breakdown field of 4 MV/cm, the larger value is 23% of the limit. For an assumed field of 2 MV/cm at which the high-permittivity phase would switch to a polar state, the smaller is 37%. These factors assume many grains across the film: for columnar grains both are 1, and for two cubic grains across the film the low-phase average is about 1.07. Grain edges concentrate the field beyond the averages; in the two-grain film the normal field in the low-permittivity phase locally reaches 1.3 to 1.4 times the mean field, a maximum that grows with the resolution of the calculation.

**Errors of the mixing model.** The following changes are relative to $\varepsilon=28.86$, one assumption being altered at a time.

- *Few grains across the film.* If each grain spans the film as a column, the field is uniform and the columns act in parallel: $\varepsilon=30.0$, a rise of 4.0%. For cubic grains, two across the film, the Fourier method was used with the electrodes represented by mirror planes. Four random samples gave a mean of 29.34 with a spread of 0.07 between samples, a rise of about 1.7%.
- *Anisotropic grains.* Let the high-permittivity grains have principal values 50, 50 and 20, still averaging 40, and random orientations. Each field component along a principal axis obeys the sphere formula, so each axis carries one third of the grain's weight. The balance then contains 20 with weight $1/2+1/6=2/3$ and 50 with weight $1/3$. Now $b=20$ and $\varepsilon=(20+\sqrt{8400})/4=27.9$, a fall of 3.3%.
- *Phase fraction.* Changing $f_2$ to 0.4 or 0.6 gives 26.9 or 30.9, a change of about 7% either way.
- *Temperature.* With an assumed coefficient of $2\times10^{-4}$ per kelvin for both phases, warming from 298 to 358 K raises $\varepsilon$ by 1.2%.

**Corrections to the capacitor.** An added interface layer of 0.3 nm and permittivity 10 acts in series. It multiplies the capacitance by
$$\left(1+\frac{0.3/10}{6.0/28.86}\right)^{-1}=0.874,$$
a loss of 12.6%.

If the film instead surrounds a cylindrical electrode of radius $R=15$ nm, the field falls as $1/r$. Integrating it gives $V=E(R)\,R\ln(1+d/R)$, so the capacitance per inner area exceeds the planar value by the factor
$$\frac{d}{R\ln(1+d/R)}=\frac{6.0}{15\ln1.4}=1.19 .$$
The field at the inner electrode rises by the same factor.

**Tunnelling.** Take a barrier of height $U=1.8$ eV, tilted by the voltage, and an electron mass $m_e^*$ of 0.2 free-electron masses. In the semiclassical approximation the transmission at energy $E$ of motion normal to the film (total energy less the transverse part $\hbar^2k_\parallel^2/2m_e^*$, measured from the emitter's Fermi level) is
$$T(E)=\exp\left[-\frac2\hbar\int\sqrt{2m_e^*\left(U-qVx/d-E\right)}\,dx\right],$$
integrated where the root is real. The exponent at $E=0$ is 34.2 in magnitude. Summing over the transverse motion of the electrons, and subtracting the reverse flow, gives
$$J=\frac{q\,m_e^*k_BT_0}{2\pi^2\hbar^3}\int T(E)\ln\frac{1+e^{-E/k_BT_0}}{1+e^{-(E+qV)/k_BT_0}}\,dE,$$
with $T_0=358$ K. Numerical integration yields about $5\times10^{-8}\ \mathrm{A/cm^2}$. Held constant for a 64 ms refresh interval, this removes about 0.15% of the charge. This is an order-of-magnitude figure at best. Solving the same barrier exactly between free-electron electrodes gives a current three to four times larger. Image-force lowering of the barrier, also omitted, raises it by a factor between about 2 and 20, depending on the permittivity that screens the electron. The exponent makes the estimate very sensitive to the assumed barrier, thickness and mass: a barrier of 1.5 eV raises the charge loss to about 4%, a thickness of 5.5 nm to about 3%, and a mass of 0.15 to about 14%. Leakage through traps and grain boundaries is not included.

**Comparison with real films.** The parameters are rough values for hafnia-zirconia capacitors: about 20 for the monoclinic phase, about 40 for the tetragonal phase, and a thickness of several nanometres. Such films often also contain a polar orthorhombic phase, whose switching field of order 1 MV/cm is comparable to the fields found above; the linear two-phase model applies only where that phase is absent. In such thin films the grains can be as large as the thickness, which breaks the assumption of many grains across it and moves the present result by up to 4% in the cases computed. The interface layer and the electrode curvature assumed above move the capacitance more; a thinner layer or a larger radius would matter less. An uncertainty of 0.1 in phase fraction also outweighs the choice between the isotropic arrangements compared in part 3, so the third figure of 28.9 belongs to Bruggeman's model and is not a predicted accuracy for a device.
